# Wiener bounds on the permittivity of a composite

Dear colleague,

Your BaTiO₃–epoxy film for a capacitor in a chip package contains 40 percent filler by volume. From that fraction and the permittivities of the two phases, two variational principles fix an interval that contains the effective permittivity for every arrangement of the grains. The problems below build this interval step by step, and the last one applies it to your film.

**Conventions.** I use SI units and relative permittivities. The composite is periodic with cell volume $\Omega$, and $\langle\cdot\rangle$ is the average over the cell. Phase $i$ has volume fraction $f_i$, with $\sum_i f_i=1$, and a real, positive, scalar permittivity $\varepsilon_i$. The local permittivity $\varepsilon(\mathbf r)$ equals $\varepsilon_i$ in phase $i$, so

$$\langle\varepsilon\rangle=\sum_i f_i\varepsilon_i\equiv\varepsilon_A,\qquad \langle 1/\varepsilon\rangle=\sum_i \frac{f_i}{\varepsilon_i}\equiv\frac1{\varepsilon_H}.$$

The response is linear and lossless, there is no free charge inside the composite, and the field is curl-free on the scale of the cell. In a ferroelectric phase, $\mathbf E$ and $\mathbf D$ denote the small changes caused by a test voltage, at a fixed domain pattern. Then

$$\mathbf E=\mathbf E_0-\nabla\varphi,\qquad \mathbf D=\varepsilon_0\varepsilon\mathbf E,\qquad \nabla\cdot\mathbf D=0,$$

with $\varphi$ periodic and continuous, and the normal component of $\mathbf D$ continuous across interfaces. Since $\varepsilon$ lies between two positive constants, the Lax–Milgram theorem gives one solution for each $\mathbf E_0$, up to a constant in $\varphi$. The average of $\nabla\varphi$ vanishes, so $\langle\mathbf E\rangle=\mathbf E_0$. The effective tensor is defined by $\langle\mathbf D\rangle=\varepsilon_0\,\boldsymbol\varepsilon_{\rm eff}\,\mathbf E_0$.

## Problem 1: Energy and the effective tensor

Show that $\langle\mathbf D\cdot\mathbf E\rangle=\langle\mathbf D\rangle\cdot\langle\mathbf E\rangle$, and that $\boldsymbol\varepsilon_{\rm eff}$ is symmetric and positive definite.

**Solution.** Let $\psi$ be any continuous periodic function and $\mathbf D$ any periodic divergence-free field. Inside each phase $\mathbf D\cdot\nabla\psi=\nabla\cdot(\psi\mathbf D)$. The divergence theorem turns the cell integral into surface terms. Those at an interface cancel, because $\psi$ and the normal component of $\mathbf D$ are continuous. Those on opposite faces of the cell cancel by periodicity. Hence

$$\langle\mathbf D\cdot\nabla\psi\rangle=0. \tag{1}$$

With $\mathbf E=\mathbf E_0-\nabla\varphi$ this gives $\langle\mathbf D\cdot\mathbf E\rangle=\langle\mathbf D\rangle\cdot\mathbf E_0$, as claimed. Inserting the definition of the effective tensor,

$$\langle\varepsilon|\mathbf E|^2\rangle=\mathbf E_0\cdot\boldsymbol\varepsilon_{\rm eff}\,\mathbf E_0. \tag{2}$$

The energy stored in the cell is $\tfrac12\varepsilon_0\Omega$ times this quantity.

For symmetry, take a second solution $\mathbf E'$ with average $\mathbf E_0'$. By (1), $\langle\varepsilon\mathbf E\cdot\mathbf E'\rangle=\mathbf E_0'\cdot\boldsymbol\varepsilon_{\rm eff}\mathbf E_0$. The left side is unchanged when the two solutions are exchanged, so the right side is too, and the tensor is symmetric. Its eigenvalues are therefore real.

If $\mathbf E_0\neq0$, then $\mathbf E$ cannot vanish throughout the cell, and the left side of (2) is positive. The tensor is therefore positive definite and has an inverse.

## Problem 2: The upper bound from a uniform trial field

Prove Dirichlet's principle: among all fields $\mathbf E_t=\mathbf E_0-\nabla\psi$ with periodic $\psi$, the true field minimises $\langle\varepsilon|\mathbf E_t|^2\rangle$. Then insert a uniform field.

**Solution.** Write $\mathbf E_t=\mathbf E+\mathbf u$, where $\mathbf u=-\nabla(\psi-\varphi)$. Expanding the square,

$$\langle\varepsilon|\mathbf E_t|^2\rangle=\langle\varepsilon|\mathbf E|^2\rangle+2\langle\varepsilon\mathbf E\cdot\mathbf u\rangle+\langle\varepsilon|\mathbf u|^2\rangle .$$

The middle term is $2\langle\mathbf D\cdot\mathbf u\rangle/\varepsilon_0$, which vanishes by (1). The last term is not negative, which proves the principle.

The choice $\psi=0$ gives the uniform trial field $\mathbf E_t=\mathbf E_0$. With (2),

$$\mathbf E_0\cdot\boldsymbol\varepsilon_{\rm eff}\,\mathbf E_0\le\langle\varepsilon\rangle|\mathbf E_0|^2 .$$

Let $\mathbf E_0$ be an eigenvector with eigenvalue $\lambda$. Then

$$\lambda\le\sum_i f_i\varepsilon_i=\varepsilon_A. \tag{3}$$

Equality requires $\mathbf u=0$, which means that the true field is itself uniform.

## Problem 3: The lower bound from a uniform trial displacement

Prove Thomson's principle: among all periodic divergence-free fields $\mathbf D_t$ with average $\mathbf D_0$, the true displacement minimises $\langle|\mathbf D_t|^2/\varepsilon\rangle$. Then insert a uniform displacement.

**Solution.** By Problem 1 the tensor can be inverted, so the applied field $\mathbf E_0=\boldsymbol\varepsilon_{\rm eff}^{-1}\mathbf D_0/\varepsilon_0$ produces a true displacement $\mathbf D$ with average $\mathbf D_0$. Write $\mathbf D_t=\mathbf D+\mathbf w$. Then $\mathbf w$ is periodic and divergence-free, and its average is zero. The cross term is

$$2\langle\mathbf D\cdot\mathbf w/\varepsilon\rangle=2\varepsilon_0\langle\mathbf E\cdot\mathbf w\rangle=2\varepsilon_0\left(\mathbf E_0\cdot\langle\mathbf w\rangle-\langle\nabla\varphi\cdot\mathbf w\rangle\right)=0,$$

where (1) removes the last average. What remains is

$$\langle|\mathbf D_t|^2/\varepsilon\rangle=\langle|\mathbf D|^2/\varepsilon\rangle+\langle|\mathbf w|^2/\varepsilon\rangle,$$

which proves the principle.

The minimum follows from $|\mathbf D|^2/\varepsilon=\varepsilon_0\mathbf D\cdot\mathbf E$ and Problem 1:

$$\langle|\mathbf D|^2/\varepsilon\rangle=\varepsilon_0\mathbf D_0\cdot\mathbf E_0=\mathbf D_0\cdot\boldsymbol\varepsilon_{\rm eff}^{-1}\mathbf D_0.$$

The uniform trial $\mathbf D_t=\mathbf D_0$ therefore yields $\mathbf D_0\cdot\boldsymbol\varepsilon_{\rm eff}^{-1}\mathbf D_0\le\langle1/\varepsilon\rangle|\mathbf D_0|^2$. For an eigenvector this reads $1/\lambda\le1/\varepsilon_H$. Together with (3), every eigenvalue obeys the Wiener bounds

$$\boxed{\left(\sum_i\frac{f_i}{\varepsilon_i}\right)^{-1}\le\lambda\le\sum_i f_i\varepsilon_i} \tag{4}$$

## Problem 4: Laminates reach both bounds

Flat layers are stacked along $z$, so that $\varepsilon=\varepsilon(z)$. Find the three eigenvalues of the effective tensor.

**Solution.** For a field normal to the layers, try $\mathbf D=D_0\hat{\mathbf z}$ with constant $D_0$. It is divergence-free. The field $E_z=D_0/[\varepsilon_0\varepsilon(z)]$ depends on $z$ alone and points along $z$, so it is curl-free. This is the solution, and its average is $E_0=D_0\langle1/\varepsilon\rangle/\varepsilon_0$. The eigenvalue is $D_0/(\varepsilon_0E_0)=\varepsilon_H$, the lower bound.

For a field parallel to the layers, try the uniform field $\mathbf E=E_0\hat{\mathbf x}$. It is curl-free. The displacement $D_x=\varepsilon_0\varepsilon(z)E_0$ does not vary along $x$, so it is divergence-free. Its average gives the eigenvalue $\varepsilon_A$, the upper bound. The direction $y$ gives the same value.

Each bound is thus reached by a structure with the prescribed fractions. No narrower interval can follow from the fractions and the phase permittivities alone.

## Problem 5: The width of the interval for two phases

Let phase 1 fill the fraction $f$ and phase 2 the fraction $g=1-f$, with $0<f<1$.

(a) Find $\varepsilon_A-\varepsilon_H$. (b) Show that this difference is the excess energy of the uniform trial field in a stack with the field normal to its layers. (c) What happens to the bounds when $\varepsilon_1$ grows at fixed $\varepsilon_2$?

**Solution.** (a) Put $h=g\varepsilon_1+f\varepsilon_2$. Then $\varepsilon_H=\varepsilon_1\varepsilon_2/h$. Since $f^2+g^2-1=-2fg$,

$$(f\varepsilon_1+g\varepsilon_2)(g\varepsilon_1+f\varepsilon_2)-\varepsilon_1\varepsilon_2=fg(\varepsilon_1-\varepsilon_2)^2 .$$

Division by $h$ gives

$$\varepsilon_A-\varepsilon_H=\frac{f(1-f)(\varepsilon_1-\varepsilon_2)^2}{(1-f)\varepsilon_1+f\varepsilon_2}. \tag{5}$$

(b) Let the trial field be $E_0(1+gt)$ in phase 1 and $E_0(1-ft)$ in phase 2, both normal to the layers. Its average is $E_0$ for every $t$, so it is admissible in Dirichlet's principle. In units of $E_0^2$, the average $\langle\varepsilon E_t^2\rangle$ is

$$W(t)=f\varepsilon_1(1+gt)^2+g\varepsilon_2(1-ft)^2=\varepsilon_A+2fg(\varepsilon_1-\varepsilon_2)t+fgh\,t^2 .$$

Completing the square and using (5),

$$W(t)=\varepsilon_H+fgh\,(t-t_*)^2,\qquad t_*=-\frac{\varepsilon_1-\varepsilon_2}{h}.$$

The minimum is the true value $\varepsilon_H$ of Problem 4. The uniform field is $t=0$, and its excess $W(0)-W(t_*)$ equals $\varepsilon_A-\varepsilon_H$. For $\varepsilon_1>\varepsilon_2$ the minimum lies at negative $t$, so the true field is weaker in phase 1 than in phase 2.

(c) The upper bound grows linearly with $\varepsilon_1$. The lower bound does not follow it, because $h>g\varepsilon_1$ implies

$$\varepsilon_H<\frac{\varepsilon_2}{1-f} \tag{6}$$

for every $\varepsilon_1$. The right side is the limit of $\varepsilon_H$ for $\varepsilon_1\to\infty$. In a series stack, the layers of phase 2 alone set this ceiling.

## Problem 6: A cell that is no laminate

Test (4) on a structure of square columns along $z$. Let $\varepsilon=p(x)\,q(y)$, where $p$ takes the values $p_1$ and $p_2$ on the two halves of the period in $x$, and $q$ takes the values $q_1$ and $q_2$ on the two halves of the period in $y$. The model has the assumed values $p_1=$ 1, $p_2=$ 3, $q_1=$ 2 and $q_2=$ 4.

**Solution.** The four phases have permittivities $p_iq_j$ and equal volume fractions.

For a field along $x$, try $E_x=c/p(x)$ with constant $c$ and the other components zero. This field is curl-free because $E_x$ does not depend on $y$ or $z$. Its displacement $D_x=\varepsilon_0c\,q(y)$ does not depend on $x$ and is divergence-free. Dividing the averages,

$$\varepsilon_x=\frac{\langle q\rangle}{\langle1/p\rangle}=\frac{(q_1+q_2)\,p_1p_2}{p_1+p_2}.$$

Exchanging the roles of $p$ and $q$ gives $\varepsilon_y=(p_1+p_2)\,q_1q_2/(q_1+q_2)$. Along $z$ the uniform field is a solution, because $\varepsilon$ does not vary along $z$, so $\varepsilon_z=\langle p\rangle\langle q\rangle=\varepsilon_A$. In each case the average displacement is parallel to the applied field, so these three numbers are the eigenvalues.

| Quantity | Value |
|---|---|
| lower bound $\varepsilon_H$ | 4.00 |
| $\varepsilon_x$ | 4.50 |
| $\varepsilon_y$ | 5.33 |
| $\varepsilon_z$ | 6.00 |
| upper bound $\varepsilon_A$ | 6.00 |

Two eigenvalues lie strictly inside the interval and the third sits on its upper end. Reaching the upper bound in one direction therefore does not prove that a sample is layered.

## Problem 7: From the periodic cell to your capacitor

A film of thickness $d$ fills the space between two conducting plates of area $A$. No displacement flux leaves through the side walls, which are perpendicular to the plates. The grains may be arranged without any periodicity. Show that the reading $\varepsilon_m=Cd/(\varepsilon_0A)$, with $C$ the capacitance, obeys the same bounds.

**Solution.** Let $f_i$ now be fractions of the film volume $Ad$, and $\langle\cdot\rangle$ the average over that volume. Let the plates carry charges $\pm Q$ at voltage $V$, so that $\int\mathbf D\cdot\mathbf E\,dv=QV=CV^2=Q^2/C$.

*Upper bound.* Take any trial potential with the correct values on both plates. Its difference from the true potential vanishes on the plates, and $\mathbf D$ has no normal component on the side walls. The cross term in the energy is therefore zero, as in Problem 2. The uniform trial field $V/d$ gives

$$CV^2\le\varepsilon_0\langle\varepsilon\rangle\frac{V^2}{d^2}Ad,\qquad\text{so}\qquad \varepsilon_m\le\varepsilon_A .$$

*Lower bound.* Take any divergence-free trial displacement that carries the flux $Q$ from plate to plate and none through the side walls. Its difference $\mathbf w$ from $\mathbf D$ carries no net flux through either plate. Each plate has a constant potential, so $\int\mathbf E\cdot\mathbf w\,dv=0$, and the cross term is again zero. The uniform trial $Q/A$, normal to the plates, gives

$$\frac{Q^2}{C}\le\frac{Q^2}{A^2}\,\frac{\langle1/\varepsilon\rangle}{\varepsilon_0}\,Ad,\qquad\text{so}\qquad \varepsilon_m\ge\varepsilon_H .$$

Your capacitance reading can thus be compared with (4) directly.

## Problem 8: BaTiO₃ in epoxy

The film contains a fraction $f$ of 40 percent BaTiO₃ by volume, and epoxy fills the rest without pores. Each grain is modelled as isotropic.

(a) Bound the high-frequency permittivity, the electronic response with the ions held fixed. (b) At low frequency a model film of this composition gives the reading $\varepsilon_m=$ 28. What does this say about the filler and about the arrangement of the phases?

**Solution.** (a) For tetragonal BaTiO₃ I take the mean high-frequency dielectric constant $\varepsilon_1=$ 5.75 from the compiled values of He (2017), which state no temperature. For the epoxy I use an assumed high-frequency value $\varepsilon_2=$ 2.5. The bounds (4) become

$$\varepsilon_H=\left(\frac{f}{\varepsilon_1}+\frac{1-f}{\varepsilon_2}\right)^{-1},\qquad \varepsilon_A=f\varepsilon_1+(1-f)\varepsilon_2 .$$

Numerically, $\varepsilon_H=$ 3.23 and $\varepsilon_A=$ 3.80. Every eigenvalue of the model composite lies between these two numbers, whatever the shape, size distribution or clustering of the grains, as long as the wavelength is long enough for the field to be curl-free on the scale of the cell.

The interval has the width 0.570, in agreement with (5). If you quote its midpoint, 3.52, the error is at most half the width, which is 8.1 percent of the midpoint.

(b) Leave the low-frequency permittivity $\varepsilon_1$ of the filler unknown, and let the epoxy have an assumed low-frequency value $\varepsilon_2=$ 4. By Problem 7 the reading cannot exceed $f\varepsilon_1+(1-f)\varepsilon_2$. Solving for the filler,

$$\varepsilon_1\ge\frac{\varepsilon_m-(1-f)\varepsilon_2}{f}.$$

The right side is 64.0. In this model the low-frequency permittivity of the filler is therefore at least 11.1 times the high-frequency value used in (a).

For the arrangement, use (6). A stack of filler and epoxy layers parallel to the plates has a reading below $\varepsilon_2/(1-f)=$ 6.67, however large $\varepsilon_1$ is. The reading lies above this ceiling, so the model film is not such a stack. For the same reason the lower bound is satisfied for every $\varepsilon_1$, and the Wiener bounds place no upper limit on the permittivity of the filler.

Yours,
a theorist